**Density of states against conduction: a two-sheet test**

The program tests $\sigma=(e^2/3)\sum_n g_n\langle v^2\rangle_n\tau_n$ with $\hbar/\tau_n=2\pi\sum_m W_{nm}N_m$. Here $g_n$ is the density of states per volume (both spins), $N_n$ that per atom and spin, $\langle v^2\rangle_n$ the mean squared velocity, $\tau_n$ the lifetime and $W_{nm}$ the mean squared matrix element. It asserts that this formula agrees with a full collision-matrix solution on two warped Fermi surfaces, and that the golden-rule widths agree within 3% with the decay of a level found by diagonalization, with and without d states. For 300 random metals it asserts that added d states lower the conductivity exactly when $u(1+ar)<a(a+br)$, where $r=N_d/N_s$, $u=\langle v^2\rangle_d/\langle v^2\rangle_s$, $a=W_{sd}/W_{ss}$ and $b=W_{dd}/W_{ss}$; this happens in 189 of them. In the worked example, the palladium-like metal has 7.8 times the density of states per atom of the copper-like metal, yet 6.1 times its resistivity. Its d sheet carries 62% of the current, although removing that sheet with all else fixed would lower the resistivity from 10.9 to 7.45 µΩ cm. In a 20 nm film with diffuse surfaces the resistivity ratio falls to 3.5. The inputs are rough model values, and the matrix elements were chosen to give resistivities of realistic size.

## Numerical check

```python
"""
Result under test: a larger Fermi-level density of states (DOS) need not
improve conduction.  For Fermi-surface sheets n,
    sigma = (e^2/3) sum_n g_n <v^2>_n tau_n,
    hbar/tau_n = 2 pi sum_m W_nm N_m,
g_n: DOS per volume, both spins; N_n: DOS per atom and spin;
<v^2>_n: mean squared velocity; W_nm: mean squared matrix element (eV^2).
Adding d states to fixed s states lowers sigma exactly when
    u (1 + a r) < a (a + b r),
r = N_d/N_s, u = <v^2>_d/<v^2>_s, a = W_sd/W_ss, b = W_dd/W_ss.
The copper-like and palladium-like inputs are rough, round model values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, trapezoid
from scipy.optimize import brentq

e, hbar = const.e, const.hbar
hbar_eVs = hbar / e


def collision_solution(weights, velocity, sheet, strength, forward=0.0):
    """Solve the linear Boltzmann equation with in-scattering included.
    weights: DOS per spin carried by each Fermi-surface point.
    forward: coefficient c in the angular factor 1 + c cos(angle)."""
    unit = velocity / np.linalg.norm(velocity, axis=1)[:, None]
    rate = (2 * np.pi * strength[np.ix_(sheet, sheet)]
            * (1 + forward * unit @ unit.T) * weights[None, :])
    operator = np.diag(rate.sum(axis=1)) - rate
    vx = velocity[:, 0]
    path = np.linalg.lstsq(operator, vx, rcond=1e-10)[0]
    return 2 * np.sum(weights * vx * path)


def sheet_rates(dos, strength):
    """Level widths hbar/tau; dos counts both spins."""
    return 2 * np.pi * strength @ (dos / 2)


def closed_terms(dos, speed, strength):
    return dos * speed**2 / 3 / sheet_rates(dos, strength)


def isotropic_solution(dos, speed, strength, forward=0.0):
    """Collision-matrix solution with six directions on each sheet."""
    six = np.vstack([np.eye(3), -np.eye(3)])
    velocity = np.vstack([s * six for s in speed])
    weights = np.repeat(dos / 12, 6)
    sheet = np.repeat(np.arange(len(dos)), 6)
    return collision_solution(weights, velocity, sheet, strength, forward)


# ---- warped Fermi surfaces: E = A k^2 + B (kx^4 + ky^4 + kz^4), hbar = 1
nodes, node_weights = np.polynomial.legendre.leggauss(12)
phi = 2 * np.pi * (np.arange(24) + 0.3) / 24
cos_t, azimuth = [x.ravel() for x in np.meshgrid(nodes, phi, indexing="ij")]
sin_t = np.sqrt(1 - cos_t**2)
direction = np.column_stack(
    [sin_t * np.cos(azimuth), sin_t * np.sin(azimuth), cos_t])
solid = np.repeat(node_weights, 24) * 2 * np.pi / 24
cell = (2 * np.pi)**3


def radius(A, B, energy):
    h = np.sum(direction**4, axis=1)
    return np.sqrt(2 * energy / (A + np.sqrt(A**2 + 4 * B * h * energy)))


def surface(A, B, energy):
    kr = radius(A, B, energy)
    k = kr[:, None] * direction
    velocity = 2 * A * k + 4 * B * k**3
    radial = np.sum(velocity * direction, axis=1)
    return velocity, kr**2 * solid / radial / cell


def state_count(A, B, energy):
    return np.sum(solid * radius(A, B, energy)**3) / 3 / cell


def count_slope(A, B, energy):
    step = 1e-4 * energy
    return (state_count(A, B, energy + step)
            - state_count(A, B, energy - step)) / (2 * step)


def inverse_mass_sum(A, B, energy):
    kr = radius(A, B, energy)
    return np.sum(solid * (2 * A * kr**3 / 3
                  + 12 * B * direction[:, 0]**2 * kr**5 / 5)) / cell


warped = [(1.0, 0.2, 1.0), (0.15, -0.01, 0.15)]
velocities, weights = [], []
for A, B, energy in warped:
    v, w = surface(A, B, energy)
    assert abs(w.sum() / count_slope(A, B, energy) - 1) < 1e-4
    drude = np.sum(w * v[:, 0]**2)
    assert abs(drude / inverse_mass_sum(A, B, energy) - 1) < 1e-4
    velocities.append(v)
    weights.append(w)

# Narrow a band at fixed filling; its Fermi level is found from the count.
A, B, energy = warped[0]
narrowing = 0.2
target = state_count(A, B, energy)
narrow_energy = brentq(
    lambda x: state_count(narrowing * A, narrowing * B, x) - target, 0.01, 1)
narrow = (narrowing * A, narrowing * B, narrow_energy)
dos_gain = count_slope(*narrow) / count_slope(A, B, energy)
v_narrow, w_narrow = surface(*narrow)
drude_gain = (np.sum(w_narrow * v_narrow[:, 0]**2)
              / np.sum(weights[0] * velocities[0][:, 0]**2))
assert abs(dos_gain * narrowing - 1) < 1e-4
assert abs(drude_gain / narrowing - 1) < 1e-4

# Full collision matrix on both warped sheets against the closed formula.
test_strength = np.array([[1.0, 0.4], [0.4, 0.7]])
full = collision_solution(np.concatenate(weights), np.vstack(velocities),
                          np.repeat([0, 1], len(solid)), test_strength)
test_dos = np.array([2 * w.sum() for w in weights])
test_speed = np.array([np.sqrt(np.sum(w * np.sum(v**2, axis=1)) / w.sum())
                       for v, w in zip(velocities, weights)])
closed = closed_terms(test_dos, test_speed, test_strength).sum()
assert abs(full / closed - 1) < 1e-4

# ---- model inputs: DOS per eV per atom (both spins), rms speed in m/s
temperature = 300.0
kT = const.k * temperature / e
cu_dos, cu_speed, cu_volume = np.array([0.30]), np.array([1.1e6]), 0.012
pd_dos, pd_speed = np.array([0.35, 2.0]), np.array([0.6e6, 0.3e6])
pd_volume = 0.015                                      # nm^3 per atom
W_ss, W_sd, W_dd = 0.020, 0.010, 0.010                 # eV^2
cu_W = np.array([[W_ss]])
pd_W = np.array([[W_ss, W_sd], [W_sd, W_dd]])


def resistivity(transport, volume):
    """Micro-ohm cm from a transport sum in (m/s)^2/eV^2 per atom."""
    sigma = e**2 * hbar * transport / e**2 / (volume * 1e-27)
    return 1e8 / sigma


def plasma_energy(dos, speed, volume):
    weight = np.sum(dos * speed**2) / 3 / e / (volume * 1e-27)
    return hbar_eVs * np.sqrt(e**2 * weight / const.epsilon_0)


# ---- golden rule: one s level coupled to quasi-continuous final levels
def decay_width(with_d):
    atoms, half_band = 200, 2.0
    levels, coupling = [], []
    channels = [(pd_dos[0] / 2, W_ss)]
    if with_d:
        channels.append((pd_dos[1] / 2, W_sd))
    for density, strength in channels:
        number = int(round(2 * half_band * density * atoms)) + 1
        levels.append(np.linspace(-half_band, half_band, number))
        coupling.append(np.full(number, np.sqrt(strength / atoms)))
    H = np.diag(np.concatenate([[0.0]] + levels))
    H[0, 1:] = H[1:, 0] = np.concatenate(coupling)
    energies, states = np.linalg.eigh(H)
    times = np.linspace(10, 40, 61)                    # hbar/eV
    amplitude = np.exp(-1j * np.outer(times, energies)) @ states[0]**2
    return -np.polyfit(times, np.log(np.abs(amplitude)**2), 1)[0]


cu_rate = sheet_rates(cu_dos, cu_W)
pd_rate = sheet_rates(pd_dos, pd_W)
s_only_rate = sheet_rates(pd_dos[:1], cu_W)
width_s, width_sd = decay_width(False), decay_width(True)
# Finite bandwidth changes the decay width by order width/(pi*half_band).
assert abs(width_s / s_only_rate[0] - 1) < 0.03
assert abs(width_sd / pd_rate[0] - 1) < 0.03

# ---- criterion against collision-matrix solutions for random metals
rng = np.random.default_rng(4)
lowered = 0
for trial in range(300):
    r, u, a, b = rng.uniform([0.2, 0.01, 0.05, 0.05], [8, 1.5, 2, 2])
    W = np.array([[1.0, a], [a, b]])
    dos, speed = np.array([1.0, r]), np.array([1.0, np.sqrt(u)])
    before = isotropic_solution(dos[:1], speed[:1], W[:1, :1])
    after = isotropic_solution(dos, speed, W)
    ratio = 1 / (1 + a * r) + r * u / (a + b * r)
    assert abs(after / before / ratio - 1) < 1e-8
    assert (after < before) == (u * (1 + a * r) < a * (a + b * r))
    lowered += after < before
assert 0 < lowered < 300
# Without s-d scattering, mobile d states add a parallel path.
separate = np.diag([W_ss, W_dd])
parallel_gain = (isotropic_solution(pd_dos, pd_speed, separate)
                 / isotropic_solution(pd_dos[:1], pd_speed[:1], cu_W))
assert parallel_gain > 1

# ---- worked example
cu_terms = closed_terms(cu_dos, cu_speed, cu_W)
pd_terms = closed_terms(pd_dos, pd_speed, pd_W)
cu_rho = resistivity(cu_terms.sum(), cu_volume)
pd_rho = resistivity(pd_terms.sum(), pd_volume)
s_only_rho = resistivity(
    closed_terms(pd_dos[:1], pd_speed[:1], cu_W).sum(), pd_volume)
equal_W = np.full((2, 2), W_ss)
equal_rho = resistivity(
    isotropic_solution(pd_dos, pd_speed, equal_W), pd_volume)
pd_v2 = np.sum(pd_dos * pd_speed**2) / pd_dos.sum()
# With equal W the DOS must cancel from the resistivity ratio.
assert abs(equal_rho / cu_rho
           / (cu_speed[0]**2 / pd_v2 * pd_volume / cu_volume) - 1) < 1e-8
assert pd_dos.sum() > cu_dos.sum() and pd_rho > cu_rho
assert pd_rho > s_only_rho
states_factor = (pd_dos.sum() / pd_volume) / (cu_dos.sum() / cu_volume)
velocity_factor = pd_v2 / cu_speed[0]**2
drude_factor = states_factor * velocity_factor
rate_factor = pd_rho / cu_rho * drude_factor
r, a, b = pd_dos[1] / pd_dos[0], W_sd / W_ss, W_dd / W_ss
critical_u = a * (a + b * r) / (1 + a * r)
critical_speed = pd_speed[0] * np.sqrt(critical_u)
at_threshold = isotropic_solution(
    pd_dos, np.array([pd_speed[0], critical_speed]), pd_W)
assert abs(resistivity(at_threshold, pd_volume) / s_only_rho - 1) < 1e-8
cu_path = cu_speed * hbar_eVs / cu_rate * 1e9
pd_path = pd_speed * hbar_eVs / pd_rate * 1e9

# ---- neglected effect: direction-dependent scattering
angular = {}
for c in (-0.5, 0.5):
    cu_c = isotropic_solution(cu_dos, cu_speed, cu_W, c)
    assert abs(cu_c / cu_terms.sum() * (1 - c / 3) - 1) < 1e-8
    pd_c = isotropic_solution(pd_dos, pd_speed, pd_W, c)
    angular[c] = (resistivity(cu_c, cu_volume), resistivity(pd_c, pd_volume))

# ---- neglected effect: thermal smearing below a parabolic d-band top
holes = 0.40
hole_depth = 1.5 * holes / pd_dos[1]
grid = np.linspace(-1.0, 1.0, 20001)
edge = np.clip(1 - grid / hole_depth, 0, None)


def charge_balance(mu):
    empty = 0.5 * (1 + np.tanh((grid - mu) / (2 * kT)))
    hole_count = trapezoid(pd_dos[1] * np.sqrt(edge) * empty, grid)
    return hole_count - holes - pd_dos[0] * mu


mu = brentq(charge_balance, -0.05, 0.05)
d_dos = pd_dos[1] * np.sqrt(edge)
s_width = np.pi * (W_ss * pd_dos[0] + W_sd * d_dos)
d_width = np.pi * (W_sd * pd_dos[0] + W_dd * d_dos)
transport_E = (pd_dos[0] * pd_speed[0]**2 / s_width
               + d_dos * pd_speed[1]**2 * edge / d_width) / 3
window = 1 / (4 * kT * np.cosh((grid - mu) / (2 * kT))**2)
smeared_rho = resistivity(trapezoid(transport_E * window, grid), pd_volume)


# ---- neglected effect: departure from the linear phonon law
def phonon_ratio(x_max):
    """Bloch-Gruneisen resistivity over its linear high-T law."""
    value = quad(lambda x: x**5 / (4 * np.sinh(x / 2)**2), 0, x_max)[0]
    return 4 * value / x_max**4


assert abs(phonon_ratio(0.2) - (1 - 0.2**2 / 18)) < 1e-5
cu_debye, pd_debye = 340.0, 270.0


# ---- neglected effect: diffuse surfaces of a thin film
def film_factor(kappa):
    """Film over bulk conductivity; kappa = thickness/mean free path."""
    loss = quad(lambda m: (m - m**3) * (1 - np.exp(-kappa / m)), 0, 1)[0]
    return 1 - 1.5 * loss / kappa


direct = dblquad(lambda z, m: 1.5 * (1 - m**2) * (1 - np.exp(-0.5 * z / m)),
                 0, 1, 0, 1)[0]
assert abs(direct - film_factor(0.5)) < 1e-5
thickness = 20.0
cu_film = resistivity(cu_terms[0] * film_factor(thickness / cu_path[0]),
                      cu_volume)
pd_film = resistivity(sum(t * film_factor(thickness / p)
                          for t, p in zip(pd_terms, pd_path)), pd_volume)
ee_scale = (np.pi * kT)**2 / hole_depth


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Temperature", temperature, "K", 0)
show("Thermal energy kT", kT, "eV", 4)
show("Cu-like DOS, both spins", cu_dos[0], "1/(eV atom)", 2)
show("Pd-like s DOS, both spins", pd_dos[0], "1/(eV atom)", 2)
show("Pd-like d DOS, both spins", pd_dos[1], "1/(eV atom)", 2)
show("Pd-like total DOS", pd_dos.sum(), "1/(eV atom)", 2)
show("DOS per atom, Pd-like/Cu-like", pd_dos.sum() / cu_dos[0], "", 2)
show("Cu-like rms speed", cu_speed[0] / 1e6, "10^6 m/s", 2)
show("Pd-like s rms speed", pd_speed[0] / 1e6, "10^6 m/s", 2)
show("Pd-like d rms speed", pd_speed[1] / 1e6, "10^6 m/s", 2)
show("Pd-like overall rms speed", np.sqrt(pd_v2) / 1e6, "10^6 m/s")
print(f"Atomic volumes Cu-like, Pd-like: {cu_volume}, {pd_volume} nm^3")
print(f"W_ss, W_sd, W_dd: {W_ss:.3f}, {W_sd:.3f}, {W_dd:.3f} eV^2")
show("Cu-like width hbar/tau", cu_rate[0], "eV", 4)
show("Pd-like s width hbar/tau", pd_rate[0], "eV", 4)
show("Pd-like d width hbar/tau", pd_rate[1], "eV", 4)
show("Pd-like s width without d states", s_only_rate[0], "eV", 4)
show("Simulated s width without d states", width_s, "eV", 4)
show("Simulated s width with d states", width_sd, "eV", 4)
show("Cu-like lifetime", hbar_eVs / cu_rate[0] * 1e15, "fs", 1)
print("Pd-like s, d lifetimes: "
      + ", ".join(f"{x:.2f}" for x in hbar_eVs / pd_rate * 1e15) + " fs")
show("Cu-like mean free path", cu_path[0], "nm", 1)
print(f"Pd-like s, d mean free paths: {pd_path[0]:.2f}, {pd_path[1]:.2f} nm")
print(f"Drude plasma energies Cu-like, Pd-like: "
      f"{plasma_energy(cu_dos, cu_speed, cu_volume):.2f}, "
      f"{plasma_energy(pd_dos, pd_speed, pd_volume):.2f} eV")
show("Cu-like resistivity", cu_rho, "micro-ohm cm", 2)
show("Pd-like resistivity", pd_rho, "micro-ohm cm", 2)
show("Resistivity ratio Pd-like/Cu-like", pd_rho / cu_rho, "", 2)
show("Factor: states per volume", states_factor, "", 2)
show("Factor: mean squared velocity", velocity_factor, "", 4)
show("Factor: Drude weight", drude_factor, "", 3)
show("Factor: effective scattering rate", rate_factor, "", 2)
show("Pd-like current share of d sheet",
     100 * pd_terms[1] / pd_terms.sum(), "%", 1)
show("Pd-like resistivity, all W = W_ss", equal_rho, "micro-ohm cm", 2)
show("Pd-like resistivity, d sheet removed", s_only_rho, "micro-ohm cm", 2)
show("Conductivity with d/without d", s_only_rho / pd_rho, "", 3)
print(f"Criterion inputs r, u, a, b: {r:.3f}, "
      f"{(pd_speed[1] / pd_speed[0])**2:.3f}, {a:.2f}, {b:.2f}")
show("Critical u", critical_u)
show("Critical d rms speed", critical_speed / 1e6, "10^6 m/s")
show("Conductivity gain from d if W_sd = 0", parallel_gain, "", 2)
print(f"Band narrowed to {narrowing} of width: DOS x {dos_gain:.3f}, "
      f"Drude weight x {drude_gain:.3f}")
print(f"Random metals with conduction lowered by d: {lowered} of 300")
for c, (cu_c, pd_c) in angular.items():
    print(f"Angular c = {c:+.1f}, Cu-like, Pd-like resistivity: "
          f"{cu_c:.2f}, {pd_c:.2f} micro-ohm cm")
print(f"Assumed d holes: {holes:.2f} per atom; depth: {hole_depth:.3f} eV")
show("Chemical-potential shift", 1000 * mu, "meV", 2)
show("Pd-like resistivity, smeared", smeared_rho, "micro-ohm cm", 2)
show("d width/d-hole depth", pd_rate[1] / hole_depth, "", 3)
show("Crude electron-electron width scale", ee_scale, "eV", 4)
print(f"Rough Debye temperatures: {cu_debye:.0f}, {pd_debye:.0f} K")
print(f"Phonon law/linear law, Cu-like, Pd-like: "
      f"{phonon_ratio(cu_debye / temperature):.3f}, "
      f"{phonon_ratio(pd_debye / temperature):.3f}")
show("Film thickness", thickness, "nm", 0)
show("Cu-like film resistivity", cu_film, "micro-ohm cm", 2)
show("Pd-like film resistivity", pd_film, "micro-ohm cm", 2)
show("Film resistivity ratio Pd-like/Cu-like", pd_film / cu_film, "", 2)
print("no test failed")
```

Printed output:

```
Temperature: 300 K
Thermal energy kT: 0.0259 eV
Cu-like DOS, both spins: 0.30 1/(eV atom)
Pd-like s DOS, both spins: 0.35 1/(eV atom)
Pd-like d DOS, both spins: 2.00 1/(eV atom)
Pd-like total DOS: 2.35 1/(eV atom)
DOS per atom, Pd-like/Cu-like: 7.83
Cu-like rms speed: 1.10 10^6 m/s
Pd-like s rms speed: 0.60 10^6 m/s
Pd-like d rms speed: 0.30 10^6 m/s
Pd-like overall rms speed: 0.361 10^6 m/s
Atomic volumes Cu-like, Pd-like: 0.012, 0.015 nm^3
W_ss, W_sd, W_dd: 0.020, 0.010, 0.010 eV^2
Cu-like width hbar/tau: 0.0188 eV
Pd-like s width hbar/tau: 0.0848 eV
Pd-like d width hbar/tau: 0.0738 eV
Pd-like s width without d states: 0.0220 eV
Simulated s width without d states: 0.0221 eV
Simulated s width with d states: 0.0860 eV
Cu-like lifetime: 34.9 fs
Pd-like s, d lifetimes: 7.76, 8.92 fs
Cu-like mean free path: 38.4 nm
Pd-like s, d mean free paths: 4.66, 2.67 nm
Drude plasma energies Cu-like, Pd-like: 8.89, 7.30 eV
Cu-like resistivity: 1.77 micro-ohm cm
Pd-like resistivity: 10.88 micro-ohm cm
Resistivity ratio Pd-like/Cu-like: 6.14
Factor: states per volume: 6.27
Factor: mean squared velocity: 0.1076
Factor: Drude weight: 0.674
Factor: effective scattering rate: 4.14
Pd-like current share of d sheet: 62.1 %
Pd-like resistivity, all W = W_ss: 20.59 micro-ohm cm
Pd-like resistivity, d sheet removed: 7.45 micro-ohm cm
Conductivity with d/without d: 0.685
Criterion inputs r, u, a, b: 5.714, 0.250, 0.50, 0.50
Critical u: 0.435
Critical d rms speed: 0.396 10^6 m/s
Conductivity gain from d if W_sd = 0: 1.50
Band narrowed to 0.2 of width: DOS x 5.000, Drude weight x 0.200
Random metals with conduction lowered by d: 189 of 300
Angular c = -0.5, Cu-like, Pd-like resistivity: 2.07, 12.58 micro-ohm cm
Angular c = +0.5, Cu-like, Pd-like resistivity: 1.48, 9.14 micro-ohm cm
Assumed d holes: 0.40 per atom; depth: 0.300 eV
Chemical-potential shift: 1.58 meV
Pd-like resistivity, smeared: 10.88 micro-ohm cm
d width/d-hole depth: 0.246
Crude electron-electron width scale: 0.0220 eV
Rough Debye temperatures: 340, 270 K
Phonon law/linear law, Cu-like, Pd-like: 0.932, 0.956
Film thickness: 20 nm
Cu-like film resistivity: 3.34 micro-ohm cm
Pd-like film resistivity: 11.62 micro-ohm cm
Film resistivity ratio Pd-like/Cu-like: 3.48
no test failed
```
